# Menzel–Gomer–Redhead escape probability and isotope effect

## Statement

A molecule of mass $m$ is bound to a rigid surface. An electron or photon lifts it to a repulsive electronic state with cross section $\sigma_{ex}$. It then moves outward and may be quenched, that is, returned to the electronic ground state. The cross section for reaching an end point $z_e$ while still excited is

$$\sigma(m)=\sigma_{ex}P(m),\qquad P(m)=\exp\left[-\int_{z_0}^{z_e}\frac{dz}{\tau(z)\,v(z)}\right]=e^{-C\sqrt m},$$

where $C$ does not depend on $m$. For two isotopologues with $m_2>m_1$ and $r=\sqrt{m_2/m_1}$,

$$\frac{\sigma(m_1)}{\sigma(m_2)}=\left[\frac{\sigma_{ex}}{\sigma(m_1)}\right]^{r-1}.$$

If the starting points have the density $\rho(z_0)$ of the vibrational ground state, the final kinetic energies $E$ on the excited curve have, before quenching is counted, the density

$$n(E)=\frac{\rho(z_0)}{|V_x'(z_0)|},\qquad E=V_x(z_0).$$

This is the reflection principle.

**Conventions and premises.**

- The coordinate $z$ is the outward displacement of the molecule from its equilibrium position. The molecule is a point mass moving along $z$.
- $V_g(z)$ and $V_x(z)$ are the ground and excited curves. Each is measured from its own value at large $z$.
- $V_x$ falls from the start outward, with $V_x'(z_0)<0$, and does not rise again.
- The curves, the lifetime $\tau(z)$ and $\sigma_{ex}$ are the same for both isotopologues, and $\sigma_{ex}$ does not depend on $z_0$.
- The motion is classical and starts at rest at $z_0$. In the isotope law $z_0$ is the same for both masses.
- Quenching changes neither position nor velocity. Each molecule is excited once, and it loses no energy to the surface while it moves on either curve.
- The integral in $P$ is finite.

**Two end points.** Let the excited state be ionic, such as CO$^+$ above a metal surface.

- An ion is detected if the molecule is never quenched, so $z_e=\infty$.
- Desorption in any charge state requires survival up to a critical point $z_c$. A molecule quenched beyond $z_c$ has enough kinetic energy to leave as neutral CO.

The law holds for the ion cross section and for the total desorption cross section. The neutral cross section is their difference and obeys an inequality, proved below.

## Smallest model

Two electronic states and one coordinate suffice. The start is $z_0=0$, and the curves are

$$V_x=\begin{cases}F(L-z)&z<L\\0&z\ge L\end{cases}\qquad V_g=\begin{cases}-D+\tfrac12kz^2&z<\sqrt{2D/k}\\0&z\ge\sqrt{2D/k}\end{cases}$$

The lifetime is a constant $\tau$ for $z<L$, and there is no quenching beyond $L$. With $z_c<L$ the solution is

$$z_c=\frac{\sqrt{F^2+2kD}-F}{k},$$

$$P_{d}=\exp\left[-\frac1\tau\sqrt{\frac{2mz_c}{F}}\right],\qquad P_{+}=\exp\left[-\frac1\tau\sqrt{\frac{2mL}{F}}\right],\qquad P_n=P_d-P_+ .$$

Here $P_d$ refers to all desorption, $P_+$ to ions and $P_n$ to neutrals.

### Numbers

The masses are those of $^{12}$C$^{16}$O, $m_1=$ 27.995 amu, and $^{13}$C$^{18}$O, $m_2=$ 31.003 amu. The curves are a model of a CO-like adsorbate on a metal, with assumed parameters: well depth $D=$ 1.5 eV, force constant $k=$ 15 eV/Å$^2$, repulsive force $F=$ 1 eV/Å, range $L=$ 2 Å and lifetime $\tau=$ 10 fs. All results below belong to this model.

The critical point is $z_c=$ 0.385 Å, which is less than $L$. The mass factor is $r=$ 1.0524.

| Quantity | $m_1$ | $m_2$ |
|---|---|---|
| Time to $z_c$ (fs) | 47.3 | 49.8 |
| Time to $L$ (fs) | 108 | 113 |
| $P_d$ | 0.00883 | 0.00689 |
| $P_+$ | 2.10 × 10⁻⁵ | 1.19 × 10⁻⁵ |
| $P_n$ | 0.00881 | 0.00688 |

The next table compares the cross-section ratio with the right-hand side of the isotope law, each channel using its own $\sigma(m_1)$.

| Channel | $\sigma(m_1)/\sigma(m_2)$ | $[\sigma_{ex}/\sigma(m_1)]^{r-1}$ |
|---|---|---|
| All desorption | 1.2810 | 1.2810 |
| Ions | 1.7577 | 1.7577 |
| Neutrals | 1.2801 | 1.2811 |

The first two rows satisfy the law. The ions have the larger isotope effect because they must survive longer: the logarithms of the two ratios stand as $\sqrt{L/z_c}=$ 2.28 to 1. In the third row the law overestimates the ratio.

## Proof of the escape law

**Survival.** Let $S(z)$ be the probability that the molecule reaches $z$ unquenched. In a time $dt$ the excited population loses the fraction $dt/\tau$, and $dt=dz/v$. Hence

$$\frac{dS}{dz}=-\frac{S}{\tau(z)v(z)},\qquad S(z_0)=1.$$

Integration up to $z_e$ gives $P=S(z_e)$ as stated.

**Mass dependence.** Energy conservation from rest gives the kinetic energy

$$K(z)=V_x(z_0)-V_x(z),\qquad v(z)=\sqrt{\frac{2K(z)}{m}} .$$

Since $K$ contains no mass, the exponent is $-C\sqrt m$ with

$$C=\int_{z_0}^{z_e}\frac{dz}{\tau(z)\sqrt{2K(z)}},$$

provided that $z_e$ contains no mass either. This is clear for $z_e=\infty$. For total desorption, a molecule quenched at $z$ continues on the ground curve with energy $K(z)+V_g(z)$. Take $z_0=0$ and let $V_g$ rise outward from its minimum to zero without a barrier. The molecule then escapes if this energy is positive. The energy increases until the molecule is free, so it changes sign once, at

$$K(z_c)+V_g(z_c)=0 .$$

No mass enters this condition, so $z_c$ is common to both isotopologues.

**Isotope law.** From $\sigma=\sigma_{ex}e^{-C\sqrt m}$,

$$\frac{\sigma(m_1)}{\sigma(m_2)}=e^{C(\sqrt{m_2}-\sqrt{m_1})}=\left(e^{C\sqrt{m_1}}\right)^{r-1},$$

and $e^{C\sqrt{m_1}}=\sigma_{ex}/\sigma(m_1)$. $\square$

**Inversion.** Solving for the excitation cross section gives

$$\sigma_{ex}=\sigma(m_1)\left[\frac{\sigma(m_1)}{\sigma(m_2)}\right]^{1/(r-1)} .$$

At fixed $\sigma(m_1)$, a small relative error in the measured ratio is therefore multiplied by $1/(r-1)$, which is 19.1 for the two masses above.

## Solution of the model

On the ramp $K=Fz$, so $v=\sqrt{2Fz/m}$. The time to a point $z\le L$ is

$$t(z)=\int_0^z\sqrt{\frac{m}{2Fz'}}\,dz'=\sqrt{\frac{2mz}{F}} .$$

With constant $\tau$ the survival probability is $e^{-t/\tau}$. Setting $z=L$ gives $P_+$, since no quenching occurs farther out.

The critical point obeys $Fz_c-D+\tfrac12kz_c^2=0$, whose positive root is the stated $z_c$. It lies inside the well because $\tfrac12kz_c^2=D-Fz_c<D$. Setting $z=z_c$ gives $P_d$.

**Neutrals.** Write $A=P_d(m_1)$ and $B=P_+(m_1)$, with $A>B>0$. The isotope law is equivalent to $P(m_2)=P(m_1)^r$, so

$$P_n(m_2)=A^r-B^r .$$

For $r>1$ and $0<p<1$ we have $p^r+(1-p)^r<p+(1-p)=1$. With $p=B/A$, multiplication by $A^r$ gives $B^r+(A-B)^r<A^r$. Therefore

$$P_n(m_2)>P_n(m_1)^r,\qquad \frac{\sigma_n(m_1)}{\sigma_n(m_2)}<\left[\frac{\sigma_{ex}}{\sigma_n(m_1)}\right]^{r-1}.$$

Inserting the neutral cross section alone into the law thus overestimates the isotope ratio.

## Proof of the reflection principle

A molecule that starts at rest at $z_0$ and stays excited ends with $E=V_x(z_0)$, because $V_x(\infty)=0$. On the range of starts $V_x$ is strictly decreasing, so each $E$ belongs to one $z_0$. Equal probabilities in corresponding intervals, $n(E)|dE|=\rho(z_0)|dz_0|$, give the stated density. $\square$

In the model, $\rho$ is taken as the ground-state density of the parabola continued without truncation:

$$\rho(z_0)=\frac{e^{-z_0^2/2s^2}}{\sqrt{2\pi}\,s},\qquad s^2=\frac{\hbar}{2\sqrt{km}} .$$

The ramp maps $z_0$ to $E=F(L-z_0)$. The energies therefore form a Gaussian with mean $FL=$ 2.00 eV and standard deviation $Fs$, which is 39.7 meV for $m_1$ and 38.7 meV for $m_2$. The width scales as $m^{-1/4}$.

**Effect of quenching.** The flight from $z_0$ to $L$ takes $\sqrt{2m(L-z_0)/F}=\sqrt{2mE}/F$. The energy density of the ions is thus

$$n_+(E)=n(E)\exp\left[-\frac{\sqrt{2mE}}{F\tau}\right].$$

The added factor decreases with $E$. Setting the derivative of $\ln n_+$ to zero gives the maximum $E^*$:

$$E^*=FL-\frac{Fs^2}{\tau}\sqrt{\frac{m}{2E^*}} .$$

It lies below $FL$, by 4.25 meV for $m_1$.

## Isotope law after averaging over starts

The isotope law was proved for a common starting point, whereas the density $\rho$ has a mass-dependent width. The ramp model shows how the two combine for ions. Let $c=\tau^{-1}\sqrt{2mL/F}$. A start at $z_0$ has the exponent

$$-c\sqrt{1-z_0/L}\;\to\;-c+\frac{c\,z_0}{2L},$$

where the arrow replaces the function by its tangent at $z_0=0$. The Gaussian average of $e^{cz_0/2L}$ is $e^{c^2s^2/8L^2}$. Since $c^2\propto m$ and $s^2\propto m^{-1/2}$, this correction is also proportional to $\sqrt m$:

$$\bar P_+=\exp\left\{-\sqrt m\left[\frac1\tau\sqrt{\frac{2L}{F}}-\frac{\hbar}{8FL\tau^2\sqrt k}\right]\right\}.$$

Within the tangent form, the averaged ion cross section again has the form $\sigma_{ex}e^{-C\sqrt m}$ with a smaller $C$, and the isotope law holds for it.

Numerical averaging with the full square root, over $|z_0|\le 8s$, gives $\bar P_+(m_1)=$ 2.11 × 10⁻⁵ and the ratio $\bar P_+(m_1)/\bar P_+(m_2)=$ 1.7572. The right-hand side of the law, formed with the averaged $\bar P_+(m_1)$, is 1.7571. The relative difference is 2.8 × 10⁻⁵; it comes from the curvature that the tangent omits.